# Growth of transverse energy in a channel from electronic scattering

A 1 MeV proton travelling between the {100} planes of SrTiO$_3$ loses about 44 eV per nanometre to the valence electrons, in the model used below. The same collisions raise its mean transverse energy by only about 6 eV per micrometre, some 7400 times more slowly. Both numbers come from one set of collisions, and the projected angular variance connects them.

## Transverse energy and a single collision

Let the ion have mass $M$, momentum $p$, speed $v$ and energy $E=p^2/2M$, and let it move nearly along $z$ between atomic planes normal to $x$. Averaging the atomic potentials over the planes gives a potential energy $U(x)$. Without collisions the transverse energy

$$\varepsilon = T+U(x),\qquad T=\frac{p_x^2}{2M}, \tag{1}$$

is conserved. For a small angle $\psi=p_x/p$ to the planes, $T=E\psi^2$.

An electronic collision changes $p_x$ by $q_x$. It lasts for a path of about $v/\omega_p$, where $\omega_p$ is the plasma frequency of the electrons. Here this is 0.39 nm, while one oscillation across the channel takes 58 nm. The ion therefore keeps its position $x$ during the collision, $U$ does not change, and

$$\delta\varepsilon=\frac{(p_x+q_x)^2-p_x^2}{2M}=\frac{p_xq_x}{M}+\frac{q_x^2}{2M}. \tag{2}$$

Consider first the part of the kick perpendicular to the motion. Its azimuth is taken as random, so $\langle q_x\rangle=0$ and the first term averages to zero. The second cannot. With the projected deflection $\theta_x=q_x/p$,

$$\langle\delta\varepsilon\rangle=\frac{p^2\langle\theta_x^2\rangle}{2M}=E\langle\theta_x^2\rangle. \tag{3}$$

The small-angle error can be found from an exact rotation. Let the unit direction $\mathbf n$ turn by $\theta$ into $\mathbf n'=\mathbf n\cos\theta+\mathbf m\sin\theta$, with $\mathbf m$ a unit vector perpendicular to $\mathbf n$ at random azimuth. Then $\langle m_x\rangle=0$. Since $m_x^2$ averages to half the squared length of the part of $\hat{\mathbf x}$ perpendicular to $\mathbf n$, $\langle m_x^2\rangle=(1-n_x^2)/2$. Hence

$$\langle n_x'^2\rangle-n_x^2=-n_x^2\sin^2\theta+\tfrac12(1-n_x^2)\sin^2\theta
=\tfrac12\sin^2\theta\,(1-3n_x^2). \tag{4}$$

For small $\theta$ and $n_x$ this is $\theta^2/2=\langle\theta_x^2\rangle$, as (3) requires. The relative correction $3n_x^2$ is of order $10^{-5}$ at a tilt of a few milliradians.

## The mean growth rate

Let $g$ be the projected angular variance that collisions add per unit path,

$$g=\frac{d\langle\theta_x^2\rangle}{dz}. \tag{5}$$

This is a property of the collisions alone. The angular variance of the beam inside the channel is not $gz$, because the planes also turn the ions back. Summing (3) over independent collisions gives, for uniform $g$,

$$\left.\frac{d\langle\varepsilon\rangle}{dz}\right|_{\rm scatt}=Eg\quad\text{(planar)}. \tag{6}$$

The shape of $U$ has dropped out: between collisions the potential exchanges $T$ and $U$ but leaves their sum unchanged. In an axial channel the transverse energy contains $p_x^2+p_y^2$. The two projections contribute equally, so

$$\left.\frac{d\langle\varepsilon\rangle}{dz}\right|_{\rm scatt}=2Eg\quad\text{(axial)}. \tag{7}$$

If scattering is described by the variance of the full deflection angle, which is $2g$ per unit path, the planar rate is half of $E$ times that variance rate and the axial rate is the whole of it.

## Why the growth is diffusive

The linear term in (2) disappears from the mean but controls the spread. Squaring (2) gives

$$(\delta\varepsilon)^2=\frac{p_x^2q_x^2}{M^2}+\frac{p_xq_x^3}{M^2}+\frac{q_x^4}{4M^2}. \tag{8}$$

The middle term averages to zero by the symmetry $q_x\to-q_x$. The last is negligible when the kick energy $q_x^2/2M$ is far below $T$. In the example no kick exceeds 0.30 eV, while $T$ averages about 5 eV. In the first term $p_x^2=2MT$ and $q_x^2=2ME\theta_x^2$, so it equals $4TE\theta_x^2$.

Now $\delta(\varepsilon^2)=2\varepsilon\,\delta\varepsilon+(\delta\varepsilon)^2$, and therefore

$$\frac{d\langle\varepsilon^2\rangle}{dz}=2\langle\varepsilon\rangle Eg+4Eg\langle T\rangle .$$

Subtracting $d\langle\varepsilon\rangle^2/dz=2\langle\varepsilon\rangle Eg$ leaves

$$\frac{d\,\mathrm{Var}(\varepsilon)}{dz}=4Eg\langle T\rangle. \tag{9}$$

At roughly constant $\langle T\rangle$ the width grows as $\sqrt z$ and the mean shift as $z$. On a short path the width is thus the larger of the two: many ions lose transverse energy while the mean rises.

## Nonuniform electron density

If $g$ depends on $x$, each part of the orbit counts by the path spent there. Since $dx/dz=\psi=\sqrt{(\varepsilon-U)/E}$, an orbit with turning points $x_1,x_2$ has the period, measured along $z$,

$$\tau=2\sqrt E\int_{x_1}^{x_2}\frac{dx}{\sqrt{\varepsilon-U}}, \tag{10}$$

and the average of a function $F(x)$ is

$$\langle F\rangle_\varepsilon=\frac{2\sqrt E}{\tau}\int_{x_1}^{x_2}\frac{F\,dx}{\sqrt{\varepsilon-U}}. \tag{11}$$

The drift and diffusion coefficients become

$$A(\varepsilon)=E\langle g\rangle_\varepsilon,\qquad B(\varepsilon)=4E\langle Tg\rangle_\varepsilon. \tag{12}$$

They are not independent. Putting $T=\varepsilon-U$ into (11),

$$\frac{\tau B}{2}=4E^{3/2}\int_{x_1}^{x_2}\sqrt{\varepsilon-U}\;g\,dx. \tag{13}$$

On differentiation the moving limits contribute nothing, because the integrand vanishes there. What remains is

$$\frac{d}{d\varepsilon}\frac{\tau B}{2}=2E^{3/2}\int_{x_1}^{x_2}\frac{g\,dx}{\sqrt{\varepsilon-U}}=\tau A. \tag{14}$$

The distribution $f(\varepsilon,z)$ obeys $\partial f/\partial z=-\partial J/\partial\varepsilon$ with the flux $J=Af-\tfrac12\partial(Bf)/\partial\varepsilon$. Write $f=\tau F$, so that $F$ is, up to a constant, the density in the $(x,p_x)$ plane. By (14),

$$J=\tau AF-\frac{\partial}{\partial\varepsilon}\left(\frac{\tau B}{2}F\right)=-\frac{\tau B}{2}\frac{\partial F}{\partial\varepsilon}. \tag{15}$$

The flux runs down the gradient of phase-space density. The mean still drifts upward, because $\tau B/2$ rises with $\varepsilon$. Since $\tau B/2$ vanishes at $\varepsilon=0$ and $F$ vanishes at large $\varepsilon$, integration by parts with (14) gives $d\langle\varepsilon\rangle/dz=\int J\,d\varepsilon=\int\tau AF\,d\varepsilon$, the mean of $A$.

Orbit averaging requires $\varepsilon$ to change little in one period. For the 10 eV orbit below, (9) gives a spread of $2\sqrt{0.0059\times4.9\times58}\approx2.6$ eV per period, so the average is only a fair approximation there. For uniform $g$, equation (6) needs no such average.

## Energy loss opposes the growth

Collisions also slow the ion along its direction of motion. With stopping power $S$, the mean momentum loss per unit path is $S/v$. Its $x$ component is the fraction $p_x/p$ of this, so

$$\left.\frac{dT}{dz}\right|_{\rm loss}=\frac{p_x}{M}\left(-\frac{S}{v}\frac{p_x}{p}\right)=-\frac{2ST}{pv}=-\frac{S}{E}T, \tag{16}$$

where $pv=2E$. For uniform $g$ and $S$, the net planar rate is

$$\frac{d\langle\varepsilon\rangle}{dz}=Eg-\frac{S}{E}\langle T\rangle. \tag{17}$$

The projected variance alone therefore gives the net growth only while $\langle T\rangle\ll E^2g/S$. In (17) $E$ is held fixed, which requires a path short compared with $E/S$.

## The variance supplied by an electron gas

To find $g$, use Hartree atomic units, in which the electron mass $m_e$ is 1, and treat the valence electrons as a uniform gas of density $n$, with $\omega_p^2=4\pi n$. For an ion of charge $Z$, first-order linear response gives the number of collisions per unit path with momentum transfer $q$ and energy transfer $\omega$:

$$\frac{d^3N}{dz\,dq\,d\omega}=\frac{2Z^2}{\pi v^2q}\,\mathrm{Im}\frac{-1}{\epsilon(q,\omega)},\qquad
\int_0^\infty\omega\,\mathrm{Im}\frac{-1}{\epsilon}\,d\omega=\frac{\pi\omega_p^2}{2}. \tag{18}$$

The second relation is the oscillator-strength sum rule. As a model, place all the strength at one energy $w(q)$: the plasmon energy $\omega_p$ at small $q$, and the recoil energy $q^2/2$ of a free electron at large $q$. The two meet at $q_c=\sqrt{2\omega_p}$. The sum rule then fixes $\mathrm{Im}(-1/\epsilon)=(\pi\omega_p^2/2w)\,\delta(\omega-w)$, and

$$\frac{d^2N}{dz\,dq}=\frac{C}{w\,q},\qquad C=\frac{Z^2\omega_p^2}{v^2}. \tag{19}$$

Energy conservation sets the momentum transfer along the motion to $w/v$; the ion's recoil energy $q^2/2M$ is at most $(m_e/M)\,w$ and is dropped. Thus

$$q_\perp^2=q^2-\frac{w^2}{v^2}. \tag{20}$$

A collision needs $w\le qv$, so $q$ runs from $\omega_p/v$ to $2v$. The stopping power is

$$S=\int w\,\frac{C}{wq}\,dq=CL,\qquad L=\ln\frac{2v^2}{\omega_p}. \tag{21}$$

Let $Q$ be the gain of $\langle q_\perp^2\rangle$ per unit path, and set $\eta=\omega_p/2v^2$, so that $L=\ln(1/\eta)$. From (19) and (20),

$$\frac QC=\int\left(\frac qw-\frac{w}{v^2q}\right)dq. \tag{22}$$

Below $q_c$, where $w=\omega_p$, the first term gives $(2\omega_p-\omega_p^2/v^2)/2\omega_p=1-\eta$. The second gives $(\omega_p/v^2)\ln(q_cv/\omega_p)=2\eta\cdot L/2=\eta L$. Above $q_c$, where $w=q^2/2$, the first term gives $2\ln(2v/q_c)=L$ and the second $(4v^2-2\omega_p)/4v^2=1-\eta$. Therefore

$$\frac QC=(1-\eta-\eta L)+(L-1+\eta)=L(1-\eta). \tag{23}$$

Half of $Q$ belongs to each projection, so $g=Q/2p^2$. With $E=p^2/2M$ and the electron mass restored,

$$Eg=\frac{Q}{4M}=\frac{m_e}{4M}\,S\left(1-\frac{\omega_p}{2v^2}\right), \tag{24}$$

where the bracket remains in atomic units. The axial rate is twice this. The mass ratio sets the scale of the difference between the opening numbers: a free electron that takes energy $w$ takes squared momentum $2m_ew$, and the matching transverse energy of the ion is divided by its own, much larger mass.

Since $v^2\propto E$, $S$ varies as $L/E$ at fixed density. While the bracket in (24) is close to 1, $Eg$ does so too, and $g$ itself varies as $L/E^2$. By (17) and (24), growth and damping balance at $T\approx(m_e/4M)E$.

The coefficient multiplying $S$ in (24) depends on the single-energy model. The random-phase dielectric function of the same gas includes plasmon dispersion and the continuum of electron–hole pairs. At the speed of the example it reproduces $S$ of (21) within 0.5%, but gives $Q=0.87\,m_eS$. At four times the speed the factor is 0.93. Equation (24) is thus a leading-logarithm result: the factor moves towards 1 as $L$ grows, and here the model overestimates.

## Protons between the planes of SrTiO$_3$

Take $E=1$ MeV, a cell edge of 0.39 nm and hence a plane spacing $d=0.195$ nm. The 24 oxygen 2s and 2p electrons per cell, spread uniformly, give $n=24/0.39^3=405$ nm$^{-3}$ and a plasmon energy of 23.6 eV, or 0.868 hartree. The speed is 6.327 atomic units, so

$$L=\ln\frac{2(6.327)^2}{0.868}=4.52,\qquad S=\frac{0.868^2\times4.52}{6.327^2}=0.085\ \text{hartree/bohr}=43.8\ \text{eV/nm}.$$

For a proton $4M/m_e=7345$, and the bracket in (24) is 0.989. Hence

$$Eg=\frac{43.8\times0.989}{7345}\ \text{eV/nm}=5.9\ \text{eV}/\mu\text{m},$$

which corresponds to $g=5.9$ mrad$^2/\mu$m. The axial rate at the same electron density is 11.8 eV/$\mu$m. The random-phase value of the planar rate is 5.2 eV/$\mu$m, about 13% below the model.

Let the channel be $U=\tfrac12U_0[1-\cos(2\pi x/d)]$ with $U_0=50$ eV, and start with $\varepsilon=10$ eV. The orbit average of $T$ is 4.86 eV, so damping removes $43.8\times4.86/10^6$ eV/nm, or 0.21 eV/$\mu$m, and the net initial rate is 5.7 eV/$\mu$m. Balance would need $T=135$ eV, well above the barrier. Damping therefore slows the growth of channelled ions slightly and does not stop it.

A simulation followed 20,000 protons over 500 nm, drawing single collisions from (19) at fixed $v$. The ions formed 10,000 pairs with opposite transverse kicks, to reduce noise. Without damping, (6) predicts a gain of 2.95 eV; the simulation gave 2.85 eV with a standard error of 0.04 eV. The difference is 2.3 standard errors. This single run supports the rate to about 3% and does not settle whether the remainder is chance. Repeating the run with damping and the same random numbers changed the gain by $-0.119$ eV. Equation (16), with $\langle T\rangle$ taken from the undamped run, gives $-0.120$ eV.

The simulated standard deviation of $\varepsilon$ was 7.95 eV, against 8.03 eV from (9) with the same recorded $\langle T\rangle$. The spread is nearly three times the mean gain. The path of 1.7 $\mu$m for a mean gain of 10 eV is consequently not a dechannelling length: ions in the upper tail reach the planes much earlier than the mean does.

## How far the example represents a crystal

The channel parameters are rough values for MeV protons in SrTiO$_3$, a regime met in ion-beam analysis. Superposed screened atoms at rest give barriers of about 55 eV at both the SrO and the TiO$_2$ planes, which supports a nearly symmetric channel; thermal displacements of 0.008 nm lower them to about 42 eV. The cosine matches the height roughly but not the shape. Its curvature at mid-channel is about four times that of the atomic potential, which Poisson's equation ties to the local electron density. In the atomic potential a 10 eV orbit has a period near 100 nm and turns 0.04 to 0.05 nm from the planes, against 58 nm and 0.07 nm in the cosine. Equation (6) does not depend on this shape, but the estimates below do. The electron density of the screened atoms, averaged over the 10 eV orbit of the cosine, is 0.90 of the uniform value. This figure depends on the tails of the atoms: superposed Hartree–Fock atoms give about 0.73. On the wider 10 eV orbit in their own potential the Hartree–Fock atoms give instead 1.2 to 1.3. If all scattering followed the local density, the rate would thus change by up to about 30%, with a sign that depends on how far the orbit reaches. The most distant collisions sample a region about $v/\omega_p=0.39$ nm wide, twice the plane spacing, and do not follow the local density, but they carry little of the scattering: collisions with $q<q_c$ give half of $S$ and only about a fifth of $Q$. Over 500 nm the proton loses 22 keV to the valence electrons, which changes $E$ by 2%. The inner electrons of the atoms are left out of the model; a Bethe estimate that counts all electrons in a random medium gives about 39 keV, or 4%. By comparison, relativistic corrections are of order $v^2/c^2=0.2\%$.

Close to the planes, the neglect of nuclear scattering fails. In a random medium of the same composition, a first-order (Born) estimate, to leading logarithm, makes nuclear scattering roughly 100 times stronger than electronic scattering (120 in the output), counting only kicks too weak to eject an ion from the channel. This is too high, because a proton of this speed is deflected classically by these nuclei; a classical impulse estimate with the same limit gives about 35. In the channel it is much weaker, because only the thermal displacements of the atoms make their kicks fluctuate. Take a Gaussian displacement of 0.008 nm, again a rough value. If nuclear scattering simply followed the density of the displaced nuclei, the larger ratio would make it equal to electronic scattering 0.03 nm from a plane, the turning point of an ion with $\varepsilon\approx39$ eV in the cosine channel. This is the estimate listed in the output, and it places the point too close to the plane: the screened field of a vibrating atom reaches well beyond its nucleus. The fluctuations of the classical impulse from that field make the two equal about 0.04 nm from a plane, the turning point for $\varepsilon\approx30$ eV in the cosine channel but for only about 10 eV in the atomic potential. Closer to the plane nuclear scattering rises steeply, and at 0.03 nm it is already several times the stronger. Averaged over the 10 eV orbit of the cosine it adds only about 5% to the electronic scattering, and with electronic scattering alone a few per cent of the ions lie above 30 eV after 500 nm and somewhat under 1% above 39 eV. These small figures belong to the cosine. On the 10 eV orbit of the atomic potential nuclear scattering adds about 30 to 45%, more than half of the ions reach the zone where it dominates, and a rough diffusion estimate nearly doubles the gain over 500 nm. For a 10 eV ion in the crystal the rates given above are therefore the electronic part only; neglecting the nuclear part is safe only for orbits that stay well beyond 0.04 nm from the planes. A calculation of how such ions finally escape must include it. Ions that enter close to a plane, and crystals with implantation damage, lie outside this calculation. So do slow heavy ions, for which the high-speed electron-gas formulas (21)–(24) fail; relation (6) still holds for them if $g$ is known and the kicks remain small and random in azimuth. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Proton energy: 1 MeV
Cell edge: 0.39 nm
Plane spacing: 0.195 nm
Model barrier: 50 eV
Initial transverse energy: 10 eV
Path length: 500 nm
Thermal amplitude: 0.008 nm
Valence electron density: 404.6 nm^-3
Proton speed: 6.327 a.u.
Plasmon energy: 23.62 eV
Logarithm L: 4.524
Stopping power S (valence): 43.79 eV/nm
Transverse q^2 rate over m_e*S: 0.98916
Projected angular variance rate g: 5.897 mrad^2/um
Planar growth rate E*g: 5.897 eV/um
Axial growth rate 2*E*g: 11.79 eV/um
Planar rule (m_e/4M)*S: 5.962 eV/um
Path for 10 eV gain at constant rate: 1.696 um
Collisions per length: 1.13 nm^-1
Orbit period at 10 eV: 58.27 nm
Orbit-mean transverse kinetic energy: 4.861 eV
Damping rate on that orbit: 0.2128 eV/um
Net initial planar rate: 5.685 eV/um
Kinetic energy where damping balances: 134.7 eV
Predicted scattering gain over path: 2.949 eV
Simulated gain, damping off: 2.851 eV
Standard error of simulated gain: 0.043 eV
Predicted damping change over path: -0.12 eV
Simulated damping change: -0.119 eV
Simulated net gain: 2.732 eV
Predicted spread (std), damping off: 8.028 eV
Simulated spread (std), damping off: 7.952 eV
Electron gas: S over formula: 0.9954
Electron gas: q^2 rate over m_e*S: 0.8681
Same ratio at four times the speed: 0.9258
Planar growth rate, electron gas: 5.152 eV/um
Atomic density on orbit over uniform: 0.9028
Static barrier estimate, SrO plane: 54.6 eV
Static barrier estimate, TiO2 plane: 54.7 eV
Energy lost over path: 21.9 keV
Relativity, v^2/c^2: 0.0021
Largest single-kick energy q^2/2M: 0.297 eV
Nuclear/electronic scattering, random: 1.2e+02
Distance to plane where they are equal: 0.03 nm
Transverse energy of that turning point: 39.1 eV
Simulated ions above it at exit: 0.53 %
```
